# The Unrelaxed NEVPT2 Density and Frozen Natural Orbitals for Multireference States: a numerical check

```python
"""
Result under test: the unrelaxed second-order NEVPT2 density
    D2_pq = <1|E_pq|1> - <1|1><0|E_pq|0>
is traceless; its core and virtual blocks are the complete second-order
expectation density, and its virtual block defines frozen natural orbitals.
|0>: CAS singlet, |1>, |2>: first- and second-order functions for the Dyall
Hamiltonian, E_pq: spin-summed excitation operator. FNO: frozen natural orbital.
Orbital 0 is core, orbitals 1 and 2 are active, all others are virtual.
Model: four electrons in a 1D box with three soft-Coulomb centres.
Algebra is in atomic units; printed energies are in eV, lengths in angstrom.
"""
from itertools import combinations
from types import SimpleNamespace
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm, lu_factor, lu_solve
from scipy.optimize import minimize

EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
NOCC = 3


def annihilators(n, k):
    upper = list(combinations(range(n), k))
    lower = {s: i for i, s in enumerate(combinations(range(n), k - 1))}
    a = np.zeros((n, len(lower), len(upper)))
    for j, s in enumerate(upper):
        for pos, p in enumerate(s):
            a[p, lower[s[:pos] + s[pos + 1:]], j] = (-1) ** pos
    return a


def excitations(n, k):
    if k == 0:
        return np.zeros((n, n, 1, 1))
    a = annihilators(n, k)
    return np.einsum("pxi,qxj->pqij", a, a, optimize=True)


def one_body(x, ea, eb):
    a = np.einsum("pq,pqij->ij", x, ea)
    b = np.einsum("pq,pqij->ij", x, eb)
    return np.kron(a, np.eye(len(b))) + np.kron(np.eye(len(a)), b)


def hamiltonian(h, g, ea, eb):
    """Electronic Hamiltonian on products of alpha and beta strings."""
    k = h - 0.5 * np.einsum("prrq->pq", g)

    def same_spin(e):
        ge = np.einsum("pqrs,rsij->pqij", g, e, optimize=True)
        return (np.einsum("pq,pqij->ij", k, e)
                + 0.5 * np.einsum("pqij,pqjk->ik", e, ge, optimize=True))

    a, b = same_spin(ea), same_spin(eb)
    geb = np.einsum("pqrs,rsij->pqij", g, eb, optimize=True)
    mixed = np.tensordot(ea, geb, axes=([0, 1], [0, 1])).transpose(0, 2, 1, 3)
    size = len(a) * len(b)
    return (np.kron(a, np.eye(len(b))) + np.kron(np.eye(len(a)), b)
            + mixed.reshape(size, size))


def transform(h, g, c):
    for _ in range(4):
        g = np.tensordot(g, c, axes=(0, 0))
    return c.T @ h @ c, g


def cas_singlet(h, g):
    """Lowest singlet of two electrons in two active orbitals."""
    heff = h[1:3, 1:3] + 2 * g[1:3, 1:3, 0, 0] - g[1:3, 0, 0, 1:3]
    one = np.eye(2)
    mat = (np.einsum("tv,uw->tuvw", heff, one)
           + np.einsum("tv,uw->tuvw", one, heff)
           + g[1:3, 1:3, 1:3, 1:3].transpose(0, 2, 1, 3)).reshape(4, 4)
    r = np.sqrt(0.5)
    singlets = np.array([[1, 0, 0], [0, 0, r], [0, 0, r], [0, 1, 0]])
    val, vec = np.linalg.eigh(singlets.T @ mat @ singlets)
    ecore = 2 * h[0, 0] + g[0, 0, 0, 0]
    return ecore + val[0], (singlets @ vec[:, 0]).reshape(2, 2), heff, ecore


def reference_fock(h, g, c):
    d0 = np.zeros_like(h)
    d0[0, 0] = 2.0
    d0[1:3, 1:3] = 2 * c @ c.T
    fock = (h + np.einsum("pqrs,rs->pq", g, d0)
            - 0.5 * np.einsum("prsq,rs->pq", g, d0))
    return d0, fock


def nevpt2(h, g):
    """Uncontracted NEVPT2 by explicit determinants in the given orbitals."""
    n = len(h)
    e0, c, heff, ecore = cas_singlet(h, g)
    d0, fock = reference_fock(h, g, c)
    hd, gd = np.zeros_like(h), np.zeros_like(g)
    hd[0, 0] = fock[0, 0]
    hd[1:3, 1:3] = heff
    hd[3:, 3:] = fock[3:, 3:]
    gd[1:3, 1:3, 1:3, 1:3] = g[1:3, 1:3, 1:3, 1:3]
    const = ecore - 2 * fock[0, 0]
    e = excitations(n, 2)
    full = hamiltonian(h, g, e, e)
    dyall = hamiltonian(hd, gd, e, e) + const * np.eye(len(full))
    strings = np.zeros((e.shape[2], n), dtype=int)
    for i, s in enumerate(combinations(range(n), 2)):
        strings[i, list(s)] = 1
    occ = (strings[:, None, :] + strings[None, :, :]).reshape(-1, n)
    holes, parts = 2 - occ[:, 0], occ[:, 3:].sum(axis=1)
    ref = np.zeros((len(strings), len(strings)))
    ref[:2, :2] = c
    ref = ref.ravel()
    q = np.where((parts <= 2) & (holes + parts > 0))[0]
    coupling = full @ ref - e0 * ref
    shifted = dyall[np.ix_(q, q)] - e0 * np.eye(len(q))
    psi = np.zeros_like(ref)
    psi[q] = -np.linalg.solve(shifted, coupling[q])
    return SimpleNamespace(
        e0=e0, e2=coupling @ psi, psi=psi, ref=ref, q=q, shifted=shifted,
        coupling=coupling, full=full, dyall=dyall, e=e, occ=occ, holes=holes,
        parts=parts, d0=d0, fock=fock, hd=hd, gd=gd, const=const, c=c)


def density(e, left, right):
    m = e.shape[2]
    x, y = left.reshape(m, m), right.reshape(m, m)
    return np.einsum("pqij,ij->pq", e, x @ y.T + x.T @ y)


# Model integrals; the ten sine functions are part of its definition.
box, distance, soft, nbasis, npoints = 9.0, 2.5, 1.0, 10, 400
charges = (1.0, 3.0, 1.0)
length, dx = box / BOHR, box / BOHR / npoints
x = np.arange(1, npoints) * dx - length / 2
modes = np.arange(1, nbasis + 1)
basis = np.sqrt(2 / length) * np.sin(
    np.pi * modes[:, None] * (x + length / 2) / length)
centres = np.array([-distance, 0.0, distance]) / BOHR
potential = -sum(z / np.sqrt((x - r) ** 2 + (soft / BOHR) ** 2)
                 for z, r in zip(charges, centres))
h_box = (np.diag((np.pi * modes / length) ** 2 / 2)
         + (basis * potential) @ basis.T * dx)
pairs = (basis[:, None, :] * basis[None, :, :]).reshape(-1, len(x))
repulsion = 1 / np.sqrt((x[:, None] - x) ** 2 + (soft / BOHR) ** 2)
g_box = (pairs @ repulsion @ pairs.T * dx ** 2).reshape((nbasis,) * 4)

# Minimize the CAS energy over all rotations between orbital spaces.
bumps = np.array([np.exp(-0.5 * ((x - r) * BOHR / 0.8) ** 2) for r in centres])
left, middle, right = bumps @ basis.T * dx
start = np.column_stack([middle, left + right, left - right, np.eye(nbasis)])
start = np.linalg.qr(start)[0]
rotations = [(p, r) for p in range(3) for r in range(p + 1, nbasis)
             if (p, r) != (1, 2)]
rows, cols = np.array(rotations).T


def rotated(parameters):
    k = np.zeros((nbasis, nbasis))
    k[rows, cols] = parameters
    return start @ expm(k - k.T)


def cas_energy(parameters):
    return cas_singlet(*transform(h_box, g_box, rotated(parameters)[:, :3]))[0]


optimum = minimize(cas_energy, np.zeros(len(rows)), method="BFGS",
                   options={"gtol": 1e-6, "maxiter": 400})
assert np.max(np.abs(optimum.jac)) < 1e-4
h, g = transform(h_box, g_box, rotated(optimum.x))
d0, fock = reference_fock(h, g, cas_singlet(h, g)[1])
canonical = np.eye(nbasis)
canonical[1:3, 1:3] = np.linalg.eigh(d0[1:3, 1:3])[1][:, ::-1]
canonical[3:, 3:] = np.linalg.eigh(fock[3:, 3:])[1]
h, g = transform(h, g, canonical)
s = nevpt2(h, g)
eps = np.diag(s.fock)
weight = s.psi @ s.psi
d11 = density(s.e, s.psi, s.psi)
d2 = d11 - weight * s.d0
dvv = d11[3:, 3:]

# Reference equation, coupling space and positivity of the denominators.
outside = np.ones(len(s.ref), dtype=bool)
outside[s.q] = False
assert np.max(np.abs(s.dyall @ s.ref - s.e0 * s.ref)) < 1e-9
assert np.max(np.abs(s.coupling[outside])) < 1e-9
gap = np.linalg.eigvalsh(s.shifted)[0]
assert gap > 0

# Contracted variants from their own function spaces.
m = s.e.shape[2]


def excite(p, r, state):
    return s.e[p, r] @ state + state @ s.e[p, r].T


vectors = []
for r in range(nbasis):
    for t in range(3):
        single = excite(r, t, s.ref.reshape(m, m))
        for p in range(nbasis):
            for u in range(3):
                vectors.append(excite(p, u, single).ravel()[s.q])
u_pc, sing, _ = np.linalg.svd(np.array(vectors).T, full_matrices=False)
u_pc = u_pc[:, sing > 1e-8 * sing[0]]
v_pc = u_pc.T @ s.coupling[s.q]
e2_pc = -v_pc @ np.linalg.solve(u_pc.T @ s.shifted @ u_pc, v_pc)
inactive = s.occ[:, [0] + list(range(3, nbasis))]
labels = inactive @ 3 ** np.arange(inactive.shape[1])
psi_sc = np.zeros_like(s.psi)
for label in np.unique(labels[s.q]):
    local = np.where(labels[s.q] == label)[0]
    v = s.coupling[s.q[local]]
    if v @ v > 1e-20:
        energy = v @ s.shifted[np.ix_(local, local)] @ v
        psi_sc[s.q[local]] = -v * (v @ v) / energy
e2_sc = s.coupling @ psi_sc
d_sc = density(s.e, psi_sc, psi_sc)
assert s.e2 <= e2_pc + 1e-9 and e2_pc <= e2_sc + 1e-9
assert abs(np.trace(d_sc - (psi_sc @ psi_sc) * s.d0)) < 1e-10

# Density orders from exact eigenvectors of Dyall + strength * perturbation.
perturbation = s.full - s.dyall
identity = np.eye(len(s.ref))


def exact_density(strength):
    shift = s.e0 + strength ** 2 * s.e2 - 0.02
    lu = lu_factor(s.dyall + strength * perturbation - shift * identity)
    v = s.ref.copy()
    for _ in range(25):
        v = lu_solve(lu, v).reshape(m, m)
        v = (v + v.T).ravel()
        v /= np.linalg.norm(v)
    return density(s.e, v, v)


odd, even = [], []
for strength in (0.01, 0.005):
    plus, minus = exact_density(strength), exact_density(-strength)
    odd.append((plus - minus) / (2 * strength))
    even.append((plus + minus - 2 * s.d0) / (2 * strength ** 2))
numeric1 = (4 * odd[1] - odd[0]) / 3
numeric2 = (4 * even[1] - even[0]) / 3
first = density(s.e, s.ref, s.psi)
first = first + first.T
rhs = -perturbation @ s.psi
rhs -= s.ref * (s.ref @ rhs)
psi2 = np.linalg.solve(s.dyall - s.e0 * identity + np.outer(s.ref, s.ref), rhs)
omitted = density(s.e, s.ref, psi2)
omitted = omitted + omitted.T
deviation = np.max(np.abs(numeric2[3:, 3:] - dvv))
assert np.max(np.abs(numeric1 - first)) < 1e-6
assert np.max(np.abs(numeric2 - d2 - omitted)) < 1e-6
assert deviation < 1e-6 and abs(numeric2[0, 0] - d2[0, 0]) < 1e-6
assert abs(np.trace(d2)) < 1e-10 and abs(np.trace(numeric2)) < 1e-6
for block in (slice(0, 1), slice(1, 3), slice(3, None)):
    assert np.max(np.abs(numeric1[block, block])) < 1e-6

# Block traces from hole and particle counts.
prob = s.psi ** 2
traces = [d2[0, 0], np.trace(d2[1:3, 1:3]), np.trace(dvv)]
counts = [-(s.holes @ prob), (s.holes - s.parts) @ prob, s.parts @ prob]
assert np.allclose(traces, counts, atol=1e-10)

# Derivative of E2 with respect to the virtual Fock block.
rng = np.random.default_rng(4)
change = np.zeros_like(h)
change[3:, 3:] = rng.normal(size=dvv.shape)
change = (change + change.T) / 2
change_q = one_body(change, s.e, s.e)[np.ix_(s.q, s.q)]
vq, step = s.coupling[s.q], 1e-4
energies = [-vq @ np.linalg.solve(s.shifted + sign * step * change_q, vq)
            for sign in (1, -1)]
slope = (energies[0] - energies[1]) / (2 * step)
assert abs(slope - np.sum(change * d11)) < 1e-6

# Working equations: resolvents act only on core and active electrons.
e_small = [excitations(NOCC, k) for k in range(3)]
a2, a1 = annihilators(NOCC, 2), annihilators(NOCC, 1)
small_ref = np.zeros((3, 3))
small_ref[:2, :2] = s.c
hd3, gd3 = s.hd[:3, :3], s.gd[:3, :3, :3, :3]


def small_dyall(ka, kb):
    mat = hamiltonian(hd3, gd3, e_small[ka], e_small[kb])
    return mat + (s.const - s.e0) * np.eye(len(mat))


h_one, h_ab, h_aa = small_dyall(1, 2), small_dyall(1, 1), small_dyall(0, 2)
nv = nbasis - 3
x_one = np.zeros((nv, 9))
x_ab, x_aa = np.zeros((nv, nv, 9)), np.zeros((nv, nv, 3))
for a in range(nv):
    w = np.zeros((3, 3))
    for r in range(3):
        y = a2[r] @ small_ref
        w += h[a + 3, r] * y
        for t in range(3):
            for u in range(3):
                w += g[a + 3, r, t, u] * (
                    e_small[1][t, u] @ y + y @ e_small[2][t, u].T)
    x_one[a] = -np.linalg.solve(h_one + eps[a + 3] * np.eye(9), w.ravel())
    for b in range(nv):
        w_ab, w_aa = np.zeros((3, 3)), np.zeros((1, 3))
        for r in range(3):
            for t in range(3):
                integral = g[a + 3, r, b + 3, t]
                w_ab += integral * a2[r] @ small_ref @ a2[t].T
                w_aa += integral * a1[t] @ a2[r] @ small_ref
        pair = eps[a + 3] + eps[b + 3]
        x_ab[a, b] = -np.linalg.solve(h_ab + pair * np.eye(9), w_ab.ravel())
        x_aa[a, b] = -np.linalg.solve(h_aa + pair * np.eye(3), w_aa.ravel())
working = 2 * (x_one @ x_one.T + np.einsum("acx,bcx->ab", x_ab, x_ab)
               + np.einsum("acx,bcx->ab", x_aa, x_aa))
assert np.allclose(working, dvv, atol=1e-9)

# The two-hole two-particle class has the MP2 density.
psi22 = np.where((s.holes == 2) & (s.parts == 2), s.psi, 0)
amp = g[3:, 0, 3:, 0] / (2 * eps[0] - eps[3:, None] - eps[None, 3:])
assert np.allclose(density(s.e, psi22, psi22)[3:, 3:], 2 * amp @ amp.T,
                   atol=1e-9)

# Frozen natural orbitals, invariance and truncation bounds.
occupations, natural = np.linalg.eigh(dvv)
occupations, natural = occupations[::-1], natural[:, ::-1]
assert occupations[-1] > -1e-12
rotation = np.eye(nbasis)
rotation[3:, 3:] = natural
hn, gn = transform(h, g, rotation)
full_fno = nevpt2(hn, gn)
assert abs(full_fno.e2 - s.e2) < 1e-9
table, previous = [], 0.0
for keep in range(1, nv):
    n = 3 + keep
    e_fno = nevpt2(hn[:n, :n], gn[:n, :n, :n, :n]).e2
    e_can = nevpt2(h[:n, :n], g[:n, :n, :n, :n]).e2
    lost_occ = occupations[keep:].sum()
    lost_can = np.trace(dvv[keep:, keep:])
    lost = np.where(full_fno.occ[:, n:].sum(axis=1) > 0, full_fno.psi, 0)
    lost_weight = lost @ lost
    upper = lost @ (full_fno.dyall @ lost) - s.e0 * lost_weight
    error = e_fno - s.e2
    assert lost_occ <= lost_can + 1e-10
    assert lost_occ / 2 - 1e-10 <= lost_weight <= lost_occ + 1e-10
    assert gap * lost_weight - 1e-9 <= error <= upper + 1e-9
    if keep > 1:
        assert e_fno <= previous + 1e-9
    previous = e_fno
    table.append((keep, lost_occ, lost_can, error * EV, (e_can - s.e2) * EV))
    if keep == 4:
        bounds = (lost_weight, gap * lost_weight * EV, upper * EV)

print(f"Box length: {box:.1f} angstrom")
print(f"Centre spacing: {distance:.1f} angstrom")
print(f"Softening length: {soft:.1f} angstrom")
print("Centre charges (units of e):", *charges)
print(f"Electrons: 4; orbitals: {nbasis}; virtuals: {nv}")
print(f"CAS energy: {s.e0 * EV:.5f} eV")
print(f"Active occupations: {s.d0[1, 1]:.5f} {s.d0[2, 2]:.5f} electrons")
print(f"Core orbital energy: {eps[0] * EV:.4f} eV")
print("Virtual energies (eV):", *[f"{v * EV:.2f}" for v in eps[3:]])
print(f"Lowest H0-E0 in first-order space: {gap * EV:.4f} eV")
print(f"E2 uncontracted: {s.e2 * EV:.6f} eV = {s.e2:.8f} hartree")
print(f"E2 partially contracted: {e2_pc * EV:.6f} eV")
print(f"E2 strongly contracted: {e2_sc * EV:.6f} eV")
print(f"First-order norm <1|1>: {weight:.7f} (dimensionless)")
print("Class: holes, particles, weight (no unit), E2 part (eV)")
for hole in range(3):
    for part in range(3):
        if hole + part:
            sel = (s.holes == hole) & (s.parts == part)
            part_e = s.coupling[sel] @ s.psi[sel]
            print(f"  {hole} {part} {prob[sel].sum():.7f} {part_e * EV:.6f}")
print(f"D2 core trace: {traces[0]:.7f} electrons")
print(f"D2 active trace: {traces[1]:.7f} electrons")
print(f"D2 virtual trace: {traces[2]:.7f} electrons")
print(f"D2 total trace: {np.trace(d2):.1e} electrons")
print(f"SC virtual trace: {np.trace(d_sc[3:, 3:]):.7f} electrons")
print(f"D2 active diagonal: {d2[1, 1]:.7f} {d2[2, 2]:.7f} electrons")
print(f"Omitted active term: {omitted[1, 1]:.7f} {omitted[2, 2]:.7f} electrons")
print(f"Virtual block, max error at second order: {deviation:.1e} electrons")
print("FNO occupations (electrons):")
for i, value in enumerate(occupations, 1):
    print(f"  {i} {value:.8f}")
print("Kept; lost electrons FNO, canonical; E2 error (eV) FNO, canonical")
for keep, lost_f, lost_c, err_f, err_c in table:
    print(f"  {keep} {lost_f:.7f} {lost_c:.7f} {err_f:.6f} {err_c:.6f}")
print(f"Four FNOs, discarded weight: {bounds[0]:.8f} (dimensionless)")
print(f"Four FNOs, error bounds: {bounds[1]:.6f} to {bounds[2]:.6f} eV")
print("PASS")
```

Running it gives:

```
Box length: 9.0 angstrom
Centre spacing: 2.5 angstrom
Softening length: 1.0 angstrom
Centre charges (units of e): 1.0 3.0 1.0
Electrons: 4; orbitals: 10; virtuals: 7
CAS energy: -116.18411 eV
Active occupations: 1.56113 0.43887 electrons
Core orbital energy: -21.8320 eV
Virtual energies (eV): -1.02 3.85 9.12 15.41 22.52 30.66 39.52
Lowest H0-E0 in first-order space: 13.2694 eV
E2 uncontracted: -0.160951 eV = -0.00591484 hartree
E2 partially contracted: -0.160951 eV
E2 strongly contracted: -0.160031 eV
First-order norm <1|1>: 0.0048258 (dimensionless)
Class: holes, particles, weight (no unit), E2 part (eV)
  0 1 0.0000000 -0.000000
  0 2 0.0002982 -0.010145
  1 0 0.0000000 -0.000000
  1 1 0.0029312 -0.076202
  1 2 0.0008536 -0.039304
  2 0 0.0000005 -0.000020
  2 1 0.0002054 -0.008902
  2 2 0.0005369 -0.026378
D2 core trace: -0.0052705 electrons
D2 active trace: -0.0012435 electrons
D2 virtual trace: 0.0065140 electrons
D2 total trace: -3.1e-19 electrons
SC virtual trace: 0.0064012 electrons
D2 active diagonal: -0.0027836 0.0015401 electrons
Omitted active term: 0.0153531 -0.0153531 electrons
Virtual block, max error at second order: 1.4e-12 electrons
FNO occupations (electrons):
  1 0.00509752
  2 0.00104500
  3 0.00031396
  4 0.00003801
  5 0.00001799
  6 0.00000096
  7 0.00000058
Kept; lost electrons FNO, canonical; E2 error (eV) FNO, canonical
  1 0.0014165 0.0023003 0.056896 0.083616
  2 0.0003715 0.0014617 0.015662 0.058881
  3 0.0000575 0.0004027 0.003402 0.021790
  4 0.0000195 0.0001847 0.001250 0.011324
  5 0.0000015 0.0000430 0.000110 0.003328
  6 0.0000006 0.0000156 0.000046 0.001324
Four FNOs, discarded weight: 0.00001833 (dimensionless)
Four FNOs, error bounds: 0.000243 to 0.001265 eV
PASS
```
